# Reading frequency fluctuations from a vibrational photon echo

## The problem

A two-pulse infrared echo is recorded on the Si–H stretch of a model film of amorphous hydrogenated silicon at low temperature. Pulse 1 (wavevector $\mathbf k_1$) and pulse 2 ($\mathbf k_2$) are separated by a delay $t$. The field emitted along $2\mathbf k_2-\mathbf k_1$ is sampled at a time $t$ after pulse 2, and its modulus $E(t)$ is the reading. All readings below were made up for the exercise and rounded as data are.

As $t$ is scanned, $E$ passes through nulls. Null number 10, not counting $t=0$, lies at $t_N=$ 4.80 ps, with a standard error of 0.01 ps. Four further readings are:

| Label | Delay (ps) | $E$ (arbitrary units) |
|---|---|---|
| A | 1.20 | 811 |
| B | 2.16 | 553 |
| K | 3.12 | 272 |
| C | 4.08 | 99 |

Each $E$ has an independent relative standard error of 1 percent; the delays are taken as free of error. A, B and C serve for the inference, K for a check.

**Find** the anharmonic shift $\Delta$, the fluctuation amplitude $D$ and the correlation time $\tau_c$, with their errors.

## Premises

- The pulses are weak and much shorter than every time in the problem. The signal is of third order.
- Each bond has levels 0, 1, 2 and starts in level 0. The shift $\Delta=\omega_{01}-\omega_{12}>0$ is the same for all bonds.
- The transition dipoles obey the harmonic ratio $\mu_{12}^2=2\mu_{01}^2$. All fields are parallel, bonds keep their directions, and population relaxation is left out.
- Both transitions share one fluctuation $\delta\omega(t)$: real, stationary, Gaussian, with zero mean and

$$C(t)=\langle\delta\omega(t)\,\delta\omega(0)\rangle=D^2e^{-|t|/\tau_c}+S^2 .$$

The constant $S^2$ describes static differences between bonds. $D$ and $S$ are angular frequencies.

## Step 1: average the phase

Let $t_1$, $t_2$, $t_3$ be the intervals between pulse 1, the next two field interactions and the sampling. Define the phases

$$A=\int_0^{t_1}\delta\omega\,ds,\qquad B=\int_{t_1+t_2}^{t_1+t_2+t_3}\delta\omega\,ds .$$

In the rephasing term the coherences of $t_1$ and $t_3$ turn in opposite senses, so the random phase is $A-B$. In the non-rephasing term it is $A+B$, up to an overall sign.

**Pause and predict.** What does averaging $e^{i(A\mp B)}$ give?

For a Gaussian variable $X$ of zero mean, $\langle e^{iX}\rangle=e^{-\langle X^2\rangle/2}$. Three averages are needed. Define

$$g(t)=\int_0^t ds\int_0^s dv\,C(s-v),\qquad\text{so that } g''=C \text{ for } t>0.$$

The square of integration in $\langle A^2\rangle$ consists of two equal triangles, so $\langle A^2\rangle=2g(t_1)$. Likewise $\langle B^2\rangle=2g(t_3)$. For the cross term, integrate $g''(s-v)$ first over $v$, then over $s$:

$$\langle AB\rangle=g(t_1+t_2+t_3)-g(t_1+t_2)-g(t_2+t_3)+g(t_2).$$

The averages are therefore

$$\exp\big[-g(t_1)\pm g(t_2)-g(t_3)\mp g(t_1+t_2)\mp g(t_2+t_3)\pm g(t_1+t_2+t_3)\big],$$

with upper signs for rephasing and lower signs for non-rephasing.

## Step 2: specialise to the echo

Pulse 2 acts twice, so $t_2=0$. Sampling sets $t_1=t_3=t$. Since $g(0)=0$, the rephasing average becomes

$$e^{-F(t)},\qquad F(t)=4g(t)-g(2t).$$

**Pause and predict.** How does the static width $S$ enter $F$?

The static part of $g$ is $S^2t^2/2$. It contributes $4S^2t^2/2-S^2(2t)^2/2=0$. The echo readings thus carry no information on $S$. The non-rephasing average at the same times is $e^{-g(2t)}$, which keeps a factor $e^{-2S^2t^2}$.

The fluctuating part gives

$$g(t)=D^2\tau_c^2\left(e^{-t/\tau_c}+\frac{t}{\tau_c}-1\right)$$

and therefore

$$F(t)=D^2\tau_c^2\,f(t/\tau_c),\qquad f(x)=2x-3+4e^{-x}-e^{-2x}.$$

Two properties will be used:

$$f'(x)=2(1-e^{-x})^2,\qquad f(x)\to\tfrac23x^3\ \text{ for }x\to0 .$$

For $t\ll\tau_c$ the echo field hence decays as $\exp[-2D^2t^3/(3\tau_c)]$.

## Step 3: add the pathways

Three rephasing pathways contribute. Ground-state bleach and stimulated emission each have weight $\mu_{01}^4$ and emit on the 0–1 transition. Excited-state absorption has weight $-\mu_{01}^2\mu_{12}^2=-2\mu_{01}^4$ and emits on the 1–2 transition.

**Pause and predict.** What remains of the sum if $\Delta=0$?

The mean phases at $\omega_{01}$ cancel because $t_1=t_3$. The 1–2 pathway keeps the phase $\Delta t$. The sum is

$$2\mu_{01}^4\left(1-e^{i\Delta t}\right)e^{-F(t)},$$

whose modulus is $4\mu_{01}^4|\sin(\Delta t/2)|\,e^{-F(t)}$. It vanishes for $\Delta\to0$: the 0–1 and 1–2 terms of a harmonic oscillator cancel. With a constant $E_0$ for the common factors,

$$E(t)=E_0\,|\sin(\Delta t/2)|\,e^{-F(t)} .$$

## Step 4: infer the anharmonic shift

Since $e^{-F}$ has no zero, nulls occur at $\Delta t=2\pi n$. Their spacing is $P=t_N/N$, with $N=$ 10, so $P=$ 0.480 ps. Then

$$\Delta=\frac{2\pi}{P},\qquad \frac{\Delta}{2\pi c}=\frac{1}{cP},$$

which gives 69.5 cm⁻¹. The relative error of $\Delta$ equals that of $t_N$, so the standard error is 0.14 cm⁻¹.

**Pause and predict.** Must the four tabulated readings be corrected for the beat factor $|\sin(\Delta t/2)|$?

The delays are half-odd multiples of $P$, where the factor equals 1. It has a maximum there, so an error in $P$ has no first-order effect. Raising $t_N$ by its standard error lowers the factor at C by 0.15 percent, less than the reading error. This shift is left out of the error budget below.

## Step 5: infer the correlation time

Ratios remove the unknown $E_0$. Form

$$\ell_1=\ln\frac{E_A}{E_B},\qquad \ell_2=\ln\frac{E_B}{E_C},$$

which are 0.383 and 1.72.

**Pause and predict.** Which combination no longer contains $D$?

Both logarithms are proportional to $D^2$, so their quotient depends on $\tau_c$ and the delays:

$$r=\frac{\ell_2}{\ell_1}=\frac{f(t_C/\tau_c)-f(t_B/\tau_c)}{f(t_B/\tau_c)-f(t_A/\tau_c)} .$$

Is the solution unique? Using $f'$, write

$$\ell_j=2D^2\tau_c J_j,\qquad J_j=\int_{I_j}(1-e^{-t/\tau_c})^2dt,$$

where $I_1$ runs from $t_A$ to $t_B$ and $I_2$ from $t_B$ to $t_C$. Differentiation at fixed delays gives

$$\frac{d\ln J_j}{d\ln\tau_c}=-M_j,\qquad M_j=\left\langle\frac{2u}{e^u-1}\right\rangle_j,\qquad u=\frac{t}{\tau_c}.$$

The brackets denote the mean over $I_j$ with weight $(1-e^{-u})^2$. The averaged function falls with $u$, because $(e^u-1)/u=\int_0^1e^{uy}dy$ rises. Interval 2 is later, so $M_1>M_2$, and

$$\sigma\equiv\frac{d\ln r}{d\ln\tau_c}=M_1-M_2>0 .$$

Thus $r$ rises steadily with $\tau_c$, and at most one $\tau_c$ fits. The limits of $r$ are

$$\frac{t_C-t_B}{t_B-t_A}\ (\tau_c\to0),\qquad \frac{t_C^3-t_B^3}{t_B^3-t_A^3}\ (\tau_c\to\infty),$$

or 2.00 and 6.93. The data give $r=$ 4.49, which lies between them. Solving the equation for $r$ numerically yields $\tau_c=$ 3.00 ps.

## Step 6: infer the amplitude

With $\tau_c$ known, the first logarithm gives

$$D=\frac1{\tau_c}\sqrt{\frac{\ell_1}{f(t_B/\tau_c)-f(t_A/\tau_c)}} ,$$

so $D=$ 0.600 ps⁻¹, or $D/(2\pi c)=$ 3.19 cm⁻¹.

**Check with K.** The model predicts $E_K=E_B\,e^{F(t_B)-F(t_K)}$, which is 272. The reading is 272; the difference is smaller than the standard error of the reading.

## Step 7: carry the errors through

Let $\epsilon_A,\epsilon_B,\epsilon_C$ be small relative errors of the three amplitudes. To first order

$$\delta\ell_1=\epsilon_A-\epsilon_B,\qquad \delta\ell_2=\epsilon_B-\epsilon_C .$$

From the slope of $\ln r$,

$$\delta\ln\tau_c=\frac1\sigma\left(\frac{\delta\ell_2}{\ell_2}-\frac{\delta\ell_1}{\ell_1}\right).$$

Differentiating $\ln\ell_1=\ln2+2\ln D+\ln\tau_c+\ln J_1$ gives

$$\delta\ln D=\frac12\left[\frac{\delta\ell_1}{\ell_1}+(M_1-1)\,\delta\ln\tau_c\right].$$

**Pause and predict.** Which parameter suffers more from the same reading errors?

Here $M_1=$ 1.48, $M_2=$ 1.12 and $\sigma=$ 0.358. Inserting the errors one at a time gives these coefficients:

| Error | Coefficient in $\delta\ln\tau_c$ | Coefficient in $\delta\ln D$ |
|---|---|---|
| $\epsilon_A$ | −7.30 | −0.428 |
| $\epsilon_B$ | 8.92 | 0.814 |
| $\epsilon_C$ | −1.62 | −0.386 |

Each column sums to zero before rounding: a common scale error drops out. For independent errors the squares of the contributions add. The relative standard errors are 12 percent for $\tau_c$ and 1.0 percent for $D$. The correlation time is the less certain parameter by more than a factor of 5.

The small slope $\sigma$ amplifies the error of $\tau_c$. If all delays were much shorter than $\tau_c$, both $M_j$ would approach 2 and $\sigma$ would approach zero. The readings would then fix the combination $D^2/\tau_c$, in agreement with the cubic decay law.

## Result

| Parameter | Value | Standard error |
|---|---|---|
| $\Delta/(2\pi c)$ (cm⁻¹) | 69.5 | 0.145 |
| $\tau_c$ (ps) | 3.00 | 0.349 |
| $D$ (ps⁻¹) | 0.600 | 0.00599 |

**One last prediction.** Suppose the tabulated values had been intensities, proportional to $E^2$. Which parameters would change?

Both field logarithms would be half as large. Their quotient $r$, and with it $\tau_c$, would stay the same. $D$ would be smaller by a factor $\sqrt2$, and the nulls would still give the same $\Delta$.